# Error of the Weibull Form for Finite-Column Oxide Breakdown

## Result

Let an oxide consist of \(N\) independent, identical columns, each of which has failed with probability \(x/N\). The device fails when any column fails. Its failure probability \(F_N\) and the usual Weibull replacement \(F_W\) are

\[
F_N=1-\left(1-\frac{x}{N}\right)^N,\qquad F_W=1-e^{-x}.
\]

Their difference,

\[
D(x)=F_N-F_W=e^{-x}-\left(1-\frac{x}{N}\right)^N,\qquad 0\le x\le N,
\]

is never negative. For every integer \(N\ge2\) it has a single maximum, at a point \(x_*\), with

\[
2-\frac1N<x_*<2,\qquad
\frac{2e^{-2}}{N}<D(x_*)<\frac{2e^{-2}}{N}\left(1+\frac{1}{2N}\right).
\]

For large \(N\), with the first correction included,

\[
x_*=2-\frac{2}{3N}+\dots,\qquad
D(x_*)=\frac{2e^{-2}}{N}\left(1+\frac{1}{3N}+\dots\right).
\]

Since \(2e^{-2}=0.2707\), the largest error is about \(0.27/N\), near \(x=2\). The number \(2e^{-2}/N\) lies slightly below the true maximum, so a safe upper bound needs the bracket. The error is an absolute difference of probabilities.

## The model and the meaning of x

Each column is a stack of \(n\) cells reaching from one electrode to the other. A cell is defective with probability \(\lambda\), independently of all others, and a column conducts when all its cells are defective. Hence a column has failed with probability \(p=\lambda^n\) and survives with probability \(1-p\). The device survives if all \(N\) columns survive, which has probability \((1-p)^N\). Setting \(x=Np\) gives \(F_N\). Thus \(x\) is the mean number of failed columns, and \(p\le1\) requires \(x\le N\).

The form \(1-e^{-x}\) is a Weibull distribution in time only if \(x\) is a power of time, \(x=(t/\tau)^\beta\), where \(\tau\) is the time at which \(x=1\). If \(\lambda\) is proportional to \(t\), then \(\beta=n\). The bounds on \(D(x)\) do not use this assumption; the lifetime estimate below does.

## Sign and a bound at every x

For \(0\le u\le1\) we have \(0\le1-u\le e^{-u}\). With \(u=x/N\), raising to the power \(N\) gives \((1-x/N)^N\le e^{-x}\), so \(D\ge0\). The Weibull form predicts too few failures and is slightly optimistic within this model.

For the other side, use \(e^u\ge1+u\):

\[
e^x\left(1-\frac xN\right)^N
=\left[e^{x/N}\left(1-\frac xN\right)\right]^N
\ge\left(1-\frac{x^2}{N^2}\right)^N
\ge1-\frac{x^2}{N}.
\]

The last step is Bernoulli's inequality, \((1-v)^N\ge1-Nv\) for \(0\le v\le1\), with \(v=x^2/N^2\). Multiplying by \(e^{-x}\) and rearranging,

\[
0\le D(x)\le\frac{x^2e^{-x}}{N}.
\]

This holds on the whole range of \(x\), but it is twice the leading asymptotic form found next.

## Expansion and first correction

At fixed \(x\) and large \(N\), the series of the logarithm gives

\[
N\ln\left(1-\frac xN\right)=-x-a,\qquad
a=\frac{x^2}{2N}+\frac{x^3}{3N^2}+O(N^{-3}).
\]

Therefore \(D=e^{-x}(1-e^{-a})\). Expanding \(1-e^{-a}=a-a^2/2+\dots\), and using \(a^2/2=x^4/(8N^2)+O(N^{-3})\), we find

\[
D=\frac{g(x)}{N}+\frac{h(x)}{N^2}+O(N^{-3}),
\]
\[
g=\frac{x^2}{2}e^{-x},\qquad
h=\left(\frac{x^3}{3}-\frac{x^4}{8}\right)e^{-x}.
\]

The leading term has \(g'=(x-x^2/2)e^{-x}\), which vanishes at \(x=0\), where \(g=0\), and at \(x=2\), the maximum. There \(g(2)=2e^{-2}\).

To correct the position, put \(x_*=2+c/N\). The terms of order \(N^{-2}\) in \(D'(x_*)=0\) are

\[
g''(2)\,c+h'(2)=0.
\]

The two derivatives are

\[
g''=\left(1-2x+\frac{x^2}{2}\right)e^{-x},\qquad g''(2)=-e^{-2},
\]
\[
h'=\left(x^2-\frac{5x^3}{6}+\frac{x^4}{8}\right)e^{-x},\qquad
h'(2)=\left(4-\frac{20}{3}+2\right)e^{-2}=-\frac23e^{-2}.
\]

Thus \(-c-2/3=0\), so \(c=-2/3\).

The height needs only \(h(2)\) at this order: because \(g'(2)=0\), moving the peak by \(c/N\) changes \(g/N\) only at order \(N^{-3}\). With \(h(2)=(8/3-2)e^{-2}=\tfrac23e^{-2}\),

\[
D(x_*)=\frac{2e^{-2}}N+\frac{2e^{-2}}{3N^2}+\dots
=\frac{2e^{-2}}{N}\left(1+\frac1{3N}+\dots\right).
\]

At \(N=900\), the directly located maximum gives \(N(2-x_*)=0.6669\), and the relative excess of the height over \(2e^{-2}/N\), multiplied by \(N\), is 0.3335. These agree with the limits \(2/3\) and \(1/3\).

The expansion at fixed \(x\) fails when \(x^2/N\) is no longer small. For \(x\) of order \(\sqrt N\), the ratio of survival probabilities is

\[
\frac{1-F_N}{1-F_W}=e^{-a}\approx e^{-x^2/(2N)}.
\]

The relative error in the few survivors is then of order one, although for large \(N\) the absolute error is tiny because \(e^{-x}\) is tiny: at \(x=\sqrt N\) it is about \(4\times10^{-14}\) for \(N=900\), but still 0.020 for \(N=10\). A small \(D\) therefore does not guarantee an accurate survival ratio in the far upper tail.

## Proof of the bounds at finite N

An asymptotic series does not by itself bound the error at a given \(N\). For that, differentiate \(D\) directly:

\[
D'(x)=\left(1-\frac xN\right)^{N-1}-e^{-x}
=e^{-x}\left(e^{\varphi(x)}-1\right),
\]
\[
\varphi(x)=x+(N-1)\ln\left(1-\frac xN\right).
\]

The sign of \(D'\) is the sign of \(\varphi\). Moreover,

\[
\varphi'(x)=1-\frac{N-1}{N-x}=\frac{1-x}{N-x}.
\]

So \(\varphi\) starts at zero, rises until \(x=1\), and then falls to \(-\infty\) as \(x\to N\). It has one positive zero \(x_*>1\). Hence \(D\) rises before \(x_*\) and falls after it: the maximum is unique.

**Height in terms of position.** At \(x_*\), the condition \(D'=0\) reads \((1-x_*/N)^{N-1}=e^{-x_*}\). Multiplying by \(1-x_*/N\) and inserting the result in \(D\),

\[
D(x_*)=e^{-x_*}-e^{-x_*}\left(1-\frac{x_*}{N}\right)
=\frac{x_*e^{-x_*}}N.
\]

No approximation has been made, so limits on \(x_*\) become limits on the error.

**Upper limit on the position.** For \(N>2\), set \(v=1/(N-1)\). Then \(1-2/N=(1-v)/(1+v)\), whose logarithm is \(-2\,\mathrm{artanh}\,v\). Since \(\mathrm{artanh}\,v>v\),

\[
\varphi(2)=2-2(N-1)\,\mathrm{artanh}\frac1{N-1}<0.
\]

Thus 2 lies beyond the zero, and \(x_*<2\). For \(N=2\) the same follows because \(\varphi\to-\infty\) as \(x\to2\).

**Lower limit on the position.** Let \(w=1/N\) and evaluate \(\varphi\) at \(x=2-w\). Here \(1-x/N=1-2w+w^2=(1-w)^2\), so

\[
\varphi(2-w)=2-w+2(N-1)\ln(1-w).
\]

With \(N-1=(1-w)/w\), this is positive if

\[
-\ln(1-w)<\frac{w(2-w)}{2(1-w)}.
\]

The left side has the series \(w+w^2/2+w^3/3+\dots\). The right side is \((w-w^2/2)(1+w+w^2+\dots)=w+w^2/2+w^3/2+\dots\), with coefficient \(1/2\) for every power from the second on. Since \(1/k<1/2\) for \(k\ge3\), the inequality holds. Therefore \(x_*>2-1/N\).

**Limits on the height.** The function \(xe^{-x}\) decreases for \(x>1\), and \(1<2-w<x_*<2\). Consequently

\[
\frac{2e^{-2}}N<D(x_*)<\frac{(2-w)e^{-2+w}}N
=\frac{2e^{-2}}N\left(1-\frac w2\right)e^w.
\]

In the series of \((1-w/2)e^w\), the coefficient of \(w^k\) for \(k\ge1\) is

\[
\frac1{k!}-\frac1{2(k-1)!}=\frac1{k!}\left(1-\frac k2\right).
\]

It is \(1/2\) for \(k=1\), zero for \(k=2\), and negative afterwards. Thus \((1-w/2)e^w<1+w/2\), which completes the proof.

The bounds remain useful for few columns. At \(N=2\), the maximum is 0.1619, between 0.1353 and 0.1692. At \(N=10\), it is 0.02800, between 0.02707 and 0.02842.

They also settle how many columns are needed for an error below 0.01 at every \(x\). With 27 columns the lower bound is \(0.270671/27=0.01002\), already too large, and fewer columns make it larger. With 28 the upper bound is \((0.270671/28)(1+1/56)=0.00984\), and it falls as \(N\) grows. The smallest sufficient number is 28.

## Unequal columns

If column \(i\) fails with probability \(p_i\), and \(x=\sum_i p_i\), the same logarithmic expansion for small \(p_i\) gives

\[
e^{-x}-\prod_i(1-p_i)\approx\frac{e^{-x}}2\sum_i p_i^2,
\]

provided \(\sum_i p_i^2\) is also small. The Cauchy–Schwarz inequality gives \(\sum_i p_i^2\ge x^2/N\), with equality for equal columns. At fixed \(x\) and \(N\), unequal columns therefore increase the leading error. The controlling number is \(N_{\rm eff}=x^2/\sum_i p_i^2\), which can be much smaller than \(N\). The estimate \(0.27/N_{\rm eff}\) for the largest error needs every \(p_i\) to be small near \(x=2\). If columns differ in the number of cells, \(N_{\rm eff}\) changes with \(x\); it must then be evaluated near \(x=2\), and the estimate is only approximate. It is too low when one or two weak columns dominate. If one column carries half of \(x\) and the rest is spread over many columns, then \(N_{\rm eff}\approx4\) and the estimate is 0.068; but at \(x=2\) that column has certainly failed, and the error is \(e^{-2}=0.135\).

## Early failures and lifetime

For \(x\ll1\), \(D\approx x^2/(2N)\) while \(F_N\approx x\). The error relative to \(F_N\) is therefore \(x/(2N)\), and the early-failure tail is represented better than the middle of the distribution.

To compare lifetimes at the same failure probability \(F\), define \(x_W=-\ln(1-F)\). The finite-column value \(x_N\) satisfies \((1-x_N/N)^N=e^{-x_W}\), so

\[
x_N=N\left(1-e^{-x_W/N}\right)
=x_W\left(1-\frac{x_W}{2N}+\dots\right).
\]

With \(x=(t/\tau)^\beta\) and the same \(\tau\) in both laws,

\[
\frac{t_N}{t_W}=\left(\frac{x_N}{x_W}\right)^{1/\beta}
\approx1-\frac{x_W}{2N\beta},\qquad x_W\ll N.
\]

## Example: a 4 nm SiO2 gate oxide

Take cells 1 nm wide and high, in an oxide 4 nm thick and 30 nm by 30 nm in area. Then \(n=4\) and \(N=30^2=900\). The maximum error lies between \(3.007\times10^{-4}\) and \(3.009\times10^{-4}\), or about 0.03 percentage points.

With \(\beta=4\), the median lifetime is shortened relative to the Weibull value by

\[
\frac{0.6931}{2\times900\times4}=9.63\times10^{-5},
\]

about 0.01%. At \(x=10^{-4}\), the relative error in the failure probability is \(5.6\times10^{-8}\). A capacitor 100 µm by 100 µm has \(N=10^{10}\) and a maximum error of \(2.7\times10^{-11}\).

These figures measure the replacement of one formula by another. Two neglected effects change the shape of the distribution much more.

First, if defects arrive in each cell at a constant rate, some fall in cells already defective. With \(y\) the mean number of arrivals per cell, \(\lambda=1-e^{-y}\), and

\[
\frac{d\ln x}{d\ln y}=\frac{ny}{e^y-1}<n.
\]

At \(x=1\), \(\lambda=900^{-1/4}=0.183\), so \(y=0.202\) and the local slope is 3.6 instead of 4. Compared with a slope-4 Weibull law matched at \(x=1\), the failure probability changes by up to 0.0235, some 80 times the finite-\(N\) error. For \(N=10^{10}\) the change is \(3.7\times10^{-4}\), again far above the finite-\(N\) error.

Second, a conducting path may step sideways. A simulation of 40,000 devices with periodic edges allowed each step between layers to stay in its column or move to one of eight neighbours. At 63.2% failure, \(\lambda\) fell from the straight-column value 0.183 to 0.040 (0.041 with open edges, which leave the difference and the slope quoted next unchanged within sampling noise). The distribution in \(\lambda\) differed by up to 0.032 from a slope-4 Weibull law matched at that point. Its slope between 10% and 90% failure was 3.54, against 4.03 for simulated straight columns, whose exact value is 4.00. The sampling uncertainty, as a standard deviation, is about 0.02 in these slopes and between 0.001 and 0.002 in the 0.032. The straight-column sample differed from its own law by up to 0.0037, which shows the sampling noise. The simulation thus resolves the sideways effect but not the finite-\(N\) error.

Errors in the stress conditions shift \(\tau\) without changing the Weibull shape. With a rough activation energy of 0.7 eV, an error of 1 K near 398 K changes the lifetime by a factor 1.052, and the predicted failure probability by up to 0.075. At fixed voltage and \(n=4\), a 1% thickness error changes a field of 10 MV/cm by 0.10 MV/cm. With a rough exponential field acceleration of 2.5 cm/MV, the lifetime factor is 1.29 and the probability changes by up to 0.36. If \(\tau\) is fitted to devices under the same conditions, a common shift of this kind is absorbed in the fit. Holding \(n=4\) leaves out that thickness also sets the slope: changing \(\beta\) from 4 to 3.96 at fixed \(\tau\) alters the failure probability by up to 0.003. Thickness also sets \(\tau\) through \(\lambda=N^{-1/n}\) at \(x=1\). Treating \(n\) as continuous and keeping the defect rate fixed, \(n=3.96\) shortens \(\tau\) by a factor \(N^{1/4-1/3.96}\), which is 0.983 at \(N=900\) and 0.94 at \(N=10^{10}\), and the failure probability changes by up to 0.025 and 0.085.

The thickness, cell size and acceleration parameters are rough illustrative values for thermal SiO2, and 10 MV/cm represents accelerated stress rather than normal use. The slope \(\beta=4\) belongs to the model; measured slopes for oxides near 4 nm are lower, roughly 2 to 2.5, and with \(\beta=2\) the changes 0.075 and 0.36 become 0.038 and 0.18. Exponential field acceleration is a description of thicker oxides and is only a rough guide below about 5 nm. The 30 nm side is unusually small for a planar transistor with a 4 nm oxide; it was chosen to keep \(N\) modest. It also makes the density of defective cells at \(x=1\) high, \(1.8\times10^{20}\) cm\(^{-3}\), because a small device must fill a larger fraction of its cells before one column is complete. Real oxides need not have independent cells, straight paths or uniform thickness. For the two shape effects computed here, the change in failure probability is 0.02 to 0.03, so at \(N=900\) the assumptions of \(\lambda\) proportional to \(t\) and of straight paths each cost far more accuracy than the exponential limit when the slope is fixed at 4. If both \(\tau\) and \(\beta\) are fitted, most of this absolute difference is absorbed in a slope of 3.5 to 3.7, depending on the fitting rule. A fit that minimises the largest difference in probability leaves about 0.003 for repeated arrivals and about 0.005 for sideways paths, while the finite-\(N\) remainder falls to \(6\times10^{-5}\). Maximum likelihood or regression on a Weibull plot leaves more: 0.005 to 0.006, 0.008 to 0.009 and about \(10^{-4}\). The sideways remainder does not vanish in larger samples, so it is a real departure from the Weibull shape. The fit also does not repair the early tail: for repeated arrivals the fitted law overstates a failure probability of \(10^{-4}\) by a factor of 1.4 to 1.7, and for sideways paths by a factor of about 1.6 to 2.2. The numerical output below lists the bounds, the example values and the comparisons at fixed slope 4; the fitted slopes, remainders and tail factors are not part of it.

## Computed results

```
asymptotic coefficient 2exp(-2): 0.270671
N=2: x_peak=1.593624, max gap=1.619026e-01
  lower bound=1.353353e-01, upper=1.691691e-01
N=4: x_peak=1.817580, max gap=7.380208e-02
  lower bound=6.766764e-02, upper=7.612610e-02
N=10: x_peak=1.931002, max gap=2.800008e-02
  lower bound=2.706706e-02, upper=2.842041e-02
N=100: x_peak=1.993311, max gap=2.715758e-03
  lower bound=2.706706e-03, upper=2.720239e-03
N=900: x_peak=1.999259, max gap=3.008565e-04
  lower bound=3.007451e-04, upper=3.009122e-04
N=1e+10: max gap=2.7067e-11
N(2-x_peak) at N=900: 0.66691
N(N*gap/(2exp(-2))-1) at N=900: 0.33346
cell size: 1.0 nm; oxide thickness: 4.0 nm
small device side: 30 nm; cells per column: 4
large capacitor side: 100 um
slope beta in time: 4
defective-cell probability at x=1, N=900: 0.1826
defect density at x=1, N=900: 1.826e+20 cm^-3
finite-N x at median: 0.6928803; Weibull x: 0.6931472
median lifetime reduction, solved: 9.6260e-05
median lifetime reduction, estimate: 9.6270e-05
low-tail x: 1.0e-04; relative F error: 5.5553e-08
smallest N with max gap below 0.01: 28
Neglected effects, largest change of F (N=900 unless stated):
  occupancy saturation: 0.0235
  occupancy saturation, N=1e10: 3.660e-04
  activation energy 0.7 eV, T 398.15 K, error 1.0 K
  lifetime factor 1.0524, change of F 0.0751
  field 10.0 MV/cm, acceleration 2.5 cm/MV
  thickness error 1 %, field change 0.1010 MV/cm
  lifetime factor 1.2873, change of F 0.3565
  simulated devices per case: 40000
  straight columns: distance from column law 0.0037
  sideways paths: distance from slope-4 Weibull 0.0315
  lam at 63.2 % failure with sideways paths: 0.0398
  10-90 % slope in lam, straight: 4.03
  10-90 % slope in lam, sideways: 3.54
```
